\section*{Silver along a copper/cobalt interface: what one anneal fixes}

\subsection*{Stack, readings and unknowns}

I treat a model wiring stack: a copper layer (phase 1) joined to a cobalt layer (phase 2), each 500 nm thick. A silver tracer source covers the end face of the stack, where the interface comes out. The depth $y$ runs from that face along the interface, and $x_k\ge 0$ is the distance from the interface into phase $k$. The anneal is isothermal and lasts $t=36000$ s. All readings below are made for this exercise and rounded as data are; the names of the metals only label the two sides.

At five depths I have the amount of tracer $M_k$ on each side, per unit area of interface:

\begin{center}
\begin{tabular}{ccc}
$y$ (nm) & $M_1$ (nm$^{-2}$) & $M_2$ (nm$^{-2}$)\\ \hline
400 & 7.51 & 4.32\\
600 & 4.35 & 2.65\\
800 & 2.74 & 1.60\\
1000 & 1.69 & 1.00\\
1200 & 0.98 & 0.61
\end{tabular}
\end{center}

Each amount has a relative standard error $\sigma=0.03$. The lateral profiles give the mean distance of the tracer from the interface, $\bar x_1=44\pm2$ nm and $\bar x_2=18\pm1$ nm. I take all these errors as independent, and $t$ and the depths as known.

The model has the bulk diffusivities $D_1,D_2$, the interface diffusivity $D_i$, the interface width $\delta$ and two segregation factors. My questions are which of these, or which combinations, the readings determine, and how well.

\subsection*{Forward model}

The interface is a flat, fixed slab of width $\delta$ with a uniform concentration $c_i(y,t)$ across it. Local equilibrium in the dilute limit ties it to the concentrations $c_k$ at the two contacts:
\begin{equation}
c_i=s_1c_1=s_2c_2 .
\label{eq:seg}
\end{equation}
The factors $s_k$ and all diffusivities are constants. At the end face $c_i$ is held at $c_0$ from $t=0$ on, and the stack is free of tracer before that.

I use the Fisher approximation, which consists of three premises. Tracer in the phases moves only along $x_k$. The leakage at time $t$ is computed as if the contact concentration had had its present value since $t=0$. Storage in the slab is dropped from its balance.

With the second premise, the concentration in phase $k$ is
\begin{equation}
c(x_k,y,t)=\frac{c_i(y,t)}{s_k}\,
\mathrm{erfc}\!\left(\frac{x_k}{2\sqrt{D_kt}}\right),
\label{eq:erfc}
\end{equation}
and the flux leaving the slab into that phase is
\begin{equation}
J_k=-D_k\left.\frac{\partial c}{\partial x_k}\right|_{x_k=0}
=\frac{c_i}{s_k}\sqrt{\frac{D_k}{\pi t}} .
\label{eq:flux}
\end{equation}
What flows in along the slab must leave through its two faces, so
\begin{equation}
\delta D_i\frac{\partial^2c_i}{\partial y^2}=J_1+J_2 .
\label{eq:balance}
\end{equation}
Both fluxes are proportional to $c_i$. The solution that equals $c_0$ at $y=0$ and vanishes at large depth is $c_i=c_0e^{-ky}$, with
\begin{equation}
k^2=\frac{\sqrt{D_1}/s_1+\sqrt{D_2}/s_2}{\delta D_i\sqrt{\pi t}} .
\label{eq:k}
\end{equation}

Two limits help me read this. For identical phases, $D_1=D_2=D$ and $s_1=s_2=s$, the numerator is $2\sqrt D/s$ and I recover the grain-boundary law. If phase 2 is inert, in the sense $\sqrt{D_2}/s_2\to0$, the numerator is $\sqrt{D_1}/s_1$, half of that value. The decay length $1/k$ is then longer by a factor $\sqrt2$.

\subsection*{Turning the model around}

Integrating (\ref{eq:erfc}) over $x_k$ gives the amount on side $k$:
\begin{equation}
M_k(y)=\frac{2c_0}{s_k}\sqrt{\frac{D_kt}{\pi}}\;e^{-ky}.
\label{eq:M}
\end{equation}
Both amounts decay with the same $k$, whatever the two phases are. Their ratio does not depend on depth:
\begin{equation}
q\equiv\frac{M_2}{M_1}=\frac{\sqrt{D_2}/s_2}{\sqrt{D_1}/s_1}.
\label{eq:q}
\end{equation}
By (\ref{eq:flux}) this is also the ratio $J_2/J_1$. The amounts thus tell me how the numerator of (\ref{eq:k}) is shared between the phases.

For the lateral scale I need the first moment of the same profile. Since $\int_0^\infty x\,\mathrm{erfc}(x/2\sqrt{Dt})\,dx=Dt$ and the integral without the factor $x$ is $2\sqrt{Dt/\pi}$,
\begin{equation}
\bar x_k=\tfrac12\sqrt{\pi D_kt},\qquad
D_k=\frac{4\bar x_k^2}{\pi t}.
\label{eq:D}
\end{equation}
Inserting this in (\ref{eq:q}) gives the ratio of the segregation factors,
\begin{equation}
r\equiv\frac{s_1}{s_2}=q\,\frac{\bar x_1}{\bar x_2}.
\label{eq:r}
\end{equation}
Now I write the numerator of (\ref{eq:k}) as $(\sqrt{D_1}/s_1)(1+q)$, replace $\sqrt{D_1}$ by $2\bar x_1/\sqrt{\pi t}$ and solve for the transport product of side 1. Side 2 follows by exchanging the labels, which turns $q$ into $1/q$:
\begin{equation}
P_1\equiv s_1\delta D_i=\frac{2\bar x_1(1+q)}{\pi t k^2},\qquad
P_2\equiv s_2\delta D_i=\frac{2\bar x_2(1+1/q)}{\pi t k^2}.
\label{eq:P}
\end{equation}

The products are as far as these readings go. If I multiply $s_1$, $s_2$ and $c_0$ by a common factor $\lambda$ and divide $\delta D_i$ by $\lambda$, then (\ref{eq:k}), (\ref{eq:M}) and (\ref{eq:D}) keep their values. No reading in my table can therefore separate $s_1$ from $\delta D_i$. The quantities I can infer are $D_1$, $D_2$, $r$ and $P_1$, with $P_2=P_1/r$.

\subsection*{Fitting the amounts}

The logarithms of both columns lie on parallel lines, so I fit one slope and two intercepts. With $M^\circ=1$ nm$^{-2}$, I form at each depth
\begin{equation}
u_j=\tfrac12\ln\frac{M_{1j}M_{2j}}{(M^\circ)^2},\qquad
d_j=\ln\frac{M_{2j}}{M_{1j}} .
\end{equation}
The mean $u_j$ carries the slope and the difference $d_j$ carries the ratio. Least squares with equal weights gives
\begin{equation}
k=-\frac1S\sum_j(y_j-\bar y)u_j,\qquad
\ln q=\frac15\sum_jd_j,\qquad
S=\sum_j(y_j-\bar y)^2 .
\label{eq:fit}
\end{equation}
To first order each logarithm has variance $\sigma^2$. Hence $u_j$ has variance $\sigma^2/2$, $d_j$ has variance $2\sigma^2$, and their covariance is $(\sigma^2-\sigma^2)/2=0$. The errors of the two fitted numbers are uncorrelated, with
\begin{equation}
\sigma_k=\frac{\sigma}{\sqrt{2S}},\qquad
\sigma_{\ln q}=\sigma\sqrt{\frac25}.
\label{eq:fiterr}
\end{equation}

The readings give a decay length $1/k=404\pm5$ nm and a ratio $q=0.596\pm0.011$. To see whether parallel lines describe the table, I compute
\begin{equation}
\chi^2=\frac{2}{\sigma^2}\sum_j\left[\bigl(u_j-\bar u+k(y_j-\bar y)\bigr)^2
+\tfrac14\bigl(d_j-\ln q\bigr)^2\right]=3.6.
\end{equation}
Ten readings less three fitted numbers leave seven degrees of freedom, and $\chi^2$ lies below that number. The scatter gives me no reason to drop the common slope.

\subsection*{Inferred parameters and their errors}

Next I carry the errors through (\ref{eq:D}), (\ref{eq:r}) and (\ref{eq:P}). The logarithmic differentials are
\begin{equation}
\begin{aligned}
d\ln D_k&=2\,d\ln\bar x_k,\\
d\ln r&=d\ln q+d\ln\bar x_1-d\ln\bar x_2,\\
d\ln P_1&=d\ln\bar x_1+\frac{q}{1+q}\,d\ln q-2\,d\ln k,\\
d\ln P_2&=d\ln\bar x_2-\frac{1}{1+q}\,d\ln q-2\,d\ln k .
\end{aligned}
\label{eq:diff}
\end{equation}
Write $\epsilon_a$ for the relative standard error of a quantity $a$. The inputs on the right are uncorrelated, so their contributions add in squares:
\begin{equation}
\begin{aligned}
\epsilon_{P_1}^2&=\epsilon_{\bar x_1}^2+\left(\frac{q}{1+q}\right)^2\epsilon_q^2+4\epsilon_k^2,\\
\epsilon_{P_2}^2&=\epsilon_{\bar x_2}^2+\left(\frac{1}{1+q}\right)^2\epsilon_q^2+4\epsilon_k^2,\\
\epsilon_r^2&=\epsilon_q^2+\epsilon_{\bar x_1}^2+\epsilon_{\bar x_2}^2 .
\end{aligned}
\label{eq:eps}
\end{equation}
My results are:

\begin{center}
\begin{tabular}{lcc}
quantity & value & standard error\\ \hline
$D_1$ (nm$^2$/s) & 0.0685 & 0.0062\\
$D_2$ (nm$^2$/s) & 0.0115 & 0.0013\\
$r=s_1/s_2$ & 1.46 & 0.11\\
$P_1=s_1\delta D_i$ (nm$^3$/s) & 202 & 11\\
$P_2=s_2\delta D_i$ (nm$^3$/s) & 139 & 9
\end{tabular}
\end{center}

The last two lines share the errors of $k$ and $q$. From (\ref{eq:diff}) the covariance of their logarithms is
\begin{equation}
C_{12}=4\epsilon_k^2-\frac{q}{(1+q)^2}\,\epsilon_q^2 ,
\end{equation}
which corresponds to a correlation coefficient of 0.19. As a check, $\epsilon_{P_1}^2+\epsilon_{P_2}^2-2C_{12}$ must return $\epsilon_r^2$, because $r=P_1/P_2$. It does. Had I treated the two products as independent, I would have got a wrong error for $r$.

Of the variance of $\ln P_1$, a fraction 0.73 comes from $\bar x_1$. Further depths in the table act on the other two terms of $\epsilon_{P_1}^2$, so they can remove at most the remaining fraction 0.27 of this variance.

The ratio $r$ tells me something that the amounts alone would hide. Less tracer sits in phase 2 than in phase 1, since $q<1$. Yet $r=c_2/c_1$ at the contacts by (\ref{eq:seg}), and $r>1$: the concentration next to the interface is higher on the side that holds less. The two facts agree because the tracer spreads less far into phase 2. The value of $\ln r$ lies 5.1 standard errors above zero.

\subsection*{What the wrong leakage law would have cost}

Suppose I had read the same $k$ and $\bar x_1$ with phase 2 taken as inert. Then $q$ is set to zero in (\ref{eq:P}), and $P_1$ comes out as 127 nm$^3$/s, too small by the factor $1+q$. Had I used the grain-boundary law, with phase 1 on both sides, then $q=1$ and $P_1$ becomes 254 nm$^3$/s, too large by $2/(1+q)$. Both shifts exceed three standard errors of $P_1$. The slope alone could not have warned me, because each of the three laws gives a single exponential in $y$.

\subsection*{An interface diffusivity, on assumption}

To quote $D_i$ I must supply $s_1\delta$ from outside. I assume $s_1=2$ and $\delta=0.5$ nm for the model. Then
\begin{equation}
D_i=\frac{P_1}{s_1\delta}=202\ \mathrm{nm^2/s},\qquad
s_2=\frac{s_1}{r}=1.37.
\end{equation}
The readings contribute a relative error of 0.053 to this $D_i$. An error in the assumed product $s_1\delta$ passes to $D_i$ in full, with opposite sign in the logarithm. Putting $D_1$, $D_2$, $s_1$, $s_2$ and $\delta D_i$ back into (\ref{eq:k}) returns the fitted $k$.

\subsection*{Do the premises hold for these numbers?}

\textbf{Storage in the slab.} By (\ref{eq:k}), $k\propto t^{-1/4}$, so $\partial c_i/\partial t=(ky/4t)\,c_i$. The dropped term $\delta\,\partial c_i/\partial t$, divided by the term $\delta D_i\,\partial^2c_i/\partial y^2$ that I kept, is
\begin{equation}
\frac{y}{4tD_ik}.
\end{equation}
At the deepest reading this is 0.017 with the assumed $s_1\delta$. It grows in proportion to $s_1\delta$ at fixed $P_1$.

\textbf{Direct entry from the end face.} The source also feeds the phases themselves. I hold their end faces at $c_0/s_k$, in equilibrium with the interface there. A layer of thickness $h$ then receives $h(c_0/s_k)\,\mathrm{erfc}(y/2\sqrt{D_kt})$ directly. Relative to (\ref{eq:M}) this is
\begin{equation}
E_k=\frac{h\,\mathrm{erfc}(y/2\sqrt{D_kt})}{2\sqrt{D_kt/\pi}\;e^{-ky}} .
\end{equation}
At the shallowest reading $E_1=10^{-6.5}$, and $E_2$ is smaller still. The table records leaked tracer.

\textbf{Layer thickness.} At the far side of the copper layer, (\ref{eq:erfc}) has fallen to $10^{-12}$ of its contact value, and in cobalt to less. I may treat both layers as half-spaces.

\textbf{Frozen history.} This premise I can test by putting the Fisher solution back into the diffusion problem of one phase. At fixed depth the contact concentration was $(c_0/s_k)\exp[-\kappa(t/t')^{1/4}]$ at the earlier time $t'$, where $\kappa=ky$ is taken at time $t$. Duhamel's theorem gives the flux for this full history,
\begin{equation}
J_k^{\rm full}=\sqrt{\frac{D_k}{\pi}}\int_0^t
\frac{\partial c_k}{\partial t'}\,\frac{dt'}{\sqrt{t-t'}} .
\end{equation}
With $v=(t/t')^{1/4}$, its ratio to (\ref{eq:flux}) becomes
\begin{equation}
H(\kappa)=\kappa\int_1^\infty\frac{e^{-\kappa(v-1)}}{\sqrt{1-v^{-4}}}\,dv .
\label{eq:H}
\end{equation}
The square root is below 1, and without it the expression would equal 1, so $H>1$. The substitution $v=1+z^2$ removes the singularity at the lower limit. I find $H=1.33$ at the shallowest reading and $H=1.83$ at the deepest.

The balance (\ref{eq:balance}) thus charges too little leakage for its own solution, and by a factor that changes with depth. The excess $H-1$ is larger than $\epsilon_{P_1}$ at both ends of the table. My standard errors state how the scatter of the readings passes into the parameters of the Fisher model. They do not contain this defect of the model, and more readings of the same kind would not reduce it.

\subsection*{A prediction to test next}

Since $k\propto t^{-1/4}$, an anneal 16 times as long should double the decay length to 807 nm, while $q$ keeps its value by (\ref{eq:q}). The mean distances $\bar x_k$ should grow fourfold by (\ref{eq:D}). In that anneal $\bar x_1$ would reach 176 nm, so I would need a thicker copper layer to keep the ratio of thickness to spread that I have now.